\section*{Indium fraction of a partly relaxed InGaN film by bisection}

\section{Two lattice parameters, two unknowns}

An InGaN layer grown on the c-plane of GaN has a larger free lattice than the crystal beneath it. While it is thin it is squeezed in the plane to match the GaN; a thicker layer may form dislocations and recover part of its free width. A diffraction peak of such a layer is displaced both by its indium content and by its strain. The in-plane parameter $a$ and the normal parameter $c$ together separate the two causes, if the elastic response of the alloy is known.

Let $x$ be the indium fraction of $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm N$, and let $a_0(x)$, $c_0(x)$ be the parameters of the unstressed alloy. These and the stiffnesses $C_{ij}(x)$ are interpolated linearly, $p(x)=(1-x)p_{\rm GaN}+x\,p_{\rm InN}$, which is a model. The rough, rounded inputs are
\begin{center}
\begin{tabular}{lcccc}
 & $a$ (nm) & $c$ (nm) & $C_{13}$ (GPa) & $C_{33}$ (GPa)\\
GaN & 0.3189 & 0.5185 & 105 & 400\\
InN & 0.3540 & 0.5700 & 90 & 225
\end{tabular}
\end{center}
A prime denotes $d/dx$, so $a_0'=0.0351$ nm and $c_0'=0.0515$ nm.

\section{The equation for the composition}

Strains are measured from the free alloy lattice:
\begin{equation}
e=\frac{a}{a_0(x)}-1,\qquad e_{zz}=\frac{c}{c_0(x)}-1 .
\end{equation}
Assume equal in-plane strains, $e_{xx}=e_{yy}=e$, no in-plane shear, and small strains. The elastic energy density of a hexagonal crystal is then
\begin{equation}
u=(C_{11}+C_{12})e^2+2C_{13}e\,e_{zz}+\tfrac12C_{33}e_{zz}^2
+\tfrac12C_{44}(\gamma_{yz}^2+\gamma_{xz}^2).
\end{equation}
The substrate holds $e$, while the free surface lets the other components adjust. Since $C_{44}>0$, the shears vanish at the minimum. Setting $\partial u/\partial e_{zz}=0$ gives
\begin{equation}
2C_{13}e+C_{33}e_{zz}=0,\qquad
e_{zz}=-D\,e,\qquad D(x)=\frac{2C_{13}(x)}{C_{33}(x)} .
\label{eq:poisson}
\end{equation}
This is a minimum because $C_{33}>0$. Moving both terms to one side gives the equation to be solved:
\begin{equation}
F(x)=\frac{c}{c_0(x)}-1+D(x)\left[\frac{a}{a_0(x)}-1\right]=0 .
\label{eq:F}
\end{equation}
The template parameter $a_s$ does not appear. It enters afterwards, in the relaxation degree
\begin{equation}
R=\frac{a-a_s}{a_0(x)-a_s},
\label{eq:R}
\end{equation}
which is 0 for a layer matched to the template and 1 for a free one.

\subsection{Why there is one root}

Differentiating (\ref{eq:F}) at fixed $a$ and $c$ gives
\begin{equation}
F'=-\frac{c\,c_0'}{c_0^2}-D\frac{a\,a_0'}{a_0^2}
+D'\left(\frac{a}{a_0}-1\right).
\label{eq:slope}
\end{equation}
The first two terms are negative. The third can be positive if the layer is stretched at the trial $x$. Its coefficient is
\begin{equation}
D'=\frac{2(C_{13}'C_{33}-C_{13}C_{33}')}{C_{33}^2}.
\end{equation}
For linear stiffnesses the derivative of the bracket is $C_{13}'C_{33}'-C_{13}'C_{33}'=0$, so the numerator is constant. Evaluated at $x=0$ it is $2[(-15)(400)-(105)(-175)]=24750$ GPa$^2$. Because $C_{33}$ falls with $x$, $D'$ is largest at $x=1$, where it is $24750/225^2=0.489$.

Let $a$ lie between its GaN and InN values and let $c\ge c_{\rm GaN}$. Then
\begin{align}
D'\left(\frac a{a_0}-1\right)&\le0.489\left(\frac{0.3540}{0.3189}-1\right)=0.0538,\\
\frac{c\,c_0'}{c_0^2}&\ge\frac{0.5185\times0.0515}{0.5700^2}=0.0822 .
\end{align}
Hence $F'<-0.0822+0.0538<0$ throughout $0\le x\le1$. A continuous, falling function has one zero if $F(0)\ge0\ge F(1)$ and none otherwise. The bound is loose: on a grid over this range of $a$, with $c$ up to $1.2\,c_{\rm GaN}$, the largest slope found was $-0.1446$.

\subsection{What one parameter alone would give}

Define $x_a$ by $a_0(x_a)=a$ and $x_c$ by $c_0(x_c)=c$. Each is the composition inferred by taking the film to be free. In a compressed film $a<a_0(x)$, and (\ref{eq:poisson}) then requires $c>c_0(x)$. Since $a_0$ and $c_0$ increase with $x$,
\begin{equation}
x_a<x<x_c .
\end{equation}
The order reverses for a stretched film, and the three values coincide for a free one.

For small $x$, put $\alpha=a_0'/a_{\rm GaN}=0.1101$, $\gamma=c_0'/c_{\rm GaN}=0.0993$ and $D_0=D(0)=0.525$. To first order $e=\alpha(x_a-x)$ and $e_{zz}=\gamma(x_c-x)$, so $F=0$ becomes
\begin{equation}
\gamma(x_c-x)+D_0\alpha(x_a-x)=0,\qquad
x\simeq\frac{\gamma x_c+D_0\alpha x_a}{\gamma+D_0\alpha}.
\label{eq:weighted}
\end{equation}
The composition is a weighted mean of the two free-film values. If $a_s=a_{\rm GaN}$, then $x_a=Rx$ to this order, and solving for $x_c$ gives
\begin{equation}
\frac{x_c}{x}\simeq1+(1-R)\frac{D_0\alpha}{\gamma}=1+0.58(1-R).
\end{equation}
For a dilute matched film, reading composition from $c$ alone therefore overestimates it by about 58\% of its value.

\section{From the map to $a$ and $c$}

Let $\omega$ be the angle between the incident beam and the surface, $2\theta$ the scattering angle, and $k=2\pi/\lambda$. The incident and scattered wavevectors are $k(\cos\omega,-\sin\omega)$ and $k(\cos(2\theta-\omega),\sin(2\theta-\omega))$. Their difference, by the sum-to-product identities, is
\begin{equation}
Q_x=2k\sin\theta\sin(\omega-\theta),\qquad
Q_z=2k\sin\theta\cos(\omega-\theta).
\end{equation}
Thus $Q=(4\pi/\lambda)\sin\theta$, and $\phi=\omega-\theta$ is the angle of $\mathbf Q$ from the surface normal.

The symmetric 0004 peak, labelled $s$, has $Q_s=4(2\pi/c)$. The asymmetric $10\bar15$ peak, labelled $a$ as a subscript of angles and of $Q$, has an in-plane component set by lattice rows a distance $\sqrt3a/2$ apart, namely $4\pi/(\sqrt3a)$. A small tilt of the layer within the scattering plane adds the same angle to $\phi_s$ and $\phi_a$, so their difference $\psi=\phi_a-\phi_s$ is free of it. Therefore
\begin{equation}
c=\frac{8\pi}{Q_s},\qquad
a=\frac{4\pi}{\sqrt3\,Q_a\sin\psi}.
\label{eq:ac}
\end{equation}

\section{The algorithm}

\begin{enumerate}
\item Obtain $a$ and $c$ from (\ref{eq:ac}).
\item Set $x_L=0$, $x_H=1$. If $F(x_L)<0$ or $F(x_H)>0$, report that no alloy composition fits.
\item Compute $F$ at $x_M=(x_L+x_H)/2$. If it is positive, replace $x_L$ by $x_M$; otherwise replace $x_H$. Repeat.
\item Return the midpoint of the final interval as $x$, then find $R$ from (\ref{eq:R}).
\end{enumerate}
After $n$ halvings the interval has width $2^{-n}$ and contains the root, so its midpoint errs by at most $2^{-(n+1)}$, apart from rounding. Noise can make $F(0)$ slightly negative for a film with almost no indium. The refusal in step 2 then means that the data are compatible with $x=0$ if the deficit is within the measurement error.

\section{A synthetic film}

Take a 100 nm film with true values $x=0.15$ and $R=0.40$, on a template with $a_s=0.3189$ nm, and tilted by $0.02^\circ$. The wavelength is 0.15406 nm. Its computed peaks are
\begin{center}
\begin{tabular}{lccc}
 & $\omega$ (deg) & $2\theta$ (deg) & $Q$ (nm$^{-1}$)\\
0004 & 35.6401 & 71.2402 & 47.5059\\
$10\bar15$ & 72.0226 & 102.3306 & 63.5381
\end{tabular}
\end{center}
The azimuths are $\phi_s=35.6401^\circ-35.6201^\circ=0.0200^\circ$ and $\phi_a=72.0226^\circ-51.1653^\circ=20.8573^\circ$, so $\psi=20.8373^\circ$. Equation (\ref{eq:ac}) gives
\begin{equation}
c=\frac{25.1327}{47.5059}=0.529045\ {\rm nm},\qquad
a=\frac{7.2552}{63.5381\sin\psi}=0.321006\ {\rm nm}.
\end{equation}
The free-film readings are $x_a=0.0600$ and $x_c=0.2047$, far apart because the film is strained. The weighted mean (\ref{eq:weighted}) gives 0.1515, already close.

For bisection, $F(0)=0.023804$ and $F(1)=-0.146414$, so a root exists. The first midpoints are
\begin{center}
\begin{tabular}{ccc}
halvings $n$ & midpoint & $F$\\
0 & 0.500000 & $-0.056582$\\
1 & 0.250000 & $-0.015954$\\
2 & 0.125000 & $+0.003975$\\
3 & 0.187500 & $-0.005971$\\
4 & 0.156250 & $-0.000994$\\
5 & 0.140625 & $+0.001491$
\end{tabular}
\end{center}
Forty halvings return $x=0.150000$; stopping at twenty changes this by $9.5\times10^{-8}$. At the root $a_0=0.324165$ nm, so
\begin{equation}
R=\frac{0.321006-0.318900}{0.324165-0.318900}=0.400 .
\end{equation}
The strains are $e=-0.9745\%$ and $e_{zz}=0.5358\%$, and their ratio reproduces $D=0.5498$.

The synthetic peaks were not made from (\ref{eq:F}). The full stiffness matrix was relaxed at fixed in-plane strain, the lattice vectors were stretched and tilted, and the reciprocal lattice was found by matrix inversion. Recovery was tested on 57 noise-free films: nine compositions from 0.02 to 0.98 with six values of $R$ from 0 to 1, and three stretched films with $R=1.3$. The largest error in $x$ was $4.5\times10^{-13}$, the size of the forty-halving bound $2^{-41}$. In each case the cubic obtained by clearing the denominators of $F$ had one root in $[0,1]$, in agreement with bisection. These tests concern the inversion; the same material inputs were used in both directions, so they say nothing about the accuracy of those inputs.

\section{Propagation of angular errors}

\subsection{Errors of the lattice parameters}

Let each $\omega$ and each $2\theta$ carry an independent random error of standard deviation $s$, in radians. Then $\theta$ has standard deviation $s/2$. From $Q\propto\sin\theta$, $\delta Q/Q=\cot\theta\,\delta\theta$. Taking logarithmic differentials of (\ref{eq:ac}), with $\delta\psi=\delta\omega_a-\delta\theta_a-\delta\omega_s+\delta\theta_s$, gives
\begin{align}
\frac{\delta c}{c}&=-\cot\theta_s\,\delta\theta_s,\\
\frac{\delta a}{a}&=(\cot\psi-\cot\theta_a)\delta\theta_a
-\cot\psi(\delta\omega_a-\delta\omega_s+\delta\theta_s).
\end{align}
The last bracket has variance $s^2(1+1+\tfrac14)=\tfrac94s^2$. Squaring and averaging independent errors yields
\begin{align}
\frac{\sigma_a^2}{a^2}&=\frac{s^2}{4}\left[(\cot\theta_a-\cot\psi)^2+9\cot^2\psi\right],\\
\frac{\sigma_c^2}{c^2}&=\frac{s^2}{4}\cot^2\theta_s,\qquad
\frac{{\rm cov}(a,c)}{ac}=\frac{s^2}{4}\cot\theta_s\cot\psi .
\end{align}
The covariance is positive because both parameters depend on $\theta_s$ with the same sign.

For $s=0.005^\circ=8.73\times10^{-5}$, the cotangents are $\cot\psi=2.63$, $\cot\theta_a=0.805$ and $\cot\theta_s=1.40$. They give $\sigma_a=1.13\times10^{-4}$ nm, $\sigma_c=3.22\times10^{-5}$ nm and a correlation of 0.325. The in-plane parameter is the less certain for two reasons: the errors of both $\omega$ enter it through $\psi$, and they are multiplied by $\cot\psi$, which is here larger than $\cot\theta_s$.

\subsection{Errors of composition and relaxation}

The root moves so that $F$ stays zero: $F'\,dx+(D/a_0)\,da+(1/c_0)\,dc=0$. With $F'=-0.15907$,
\begin{align}
\frac{\partial x}{\partial a}&=-\frac{D}{a_0F'}=\frac{0.54983}{0.324165\times0.15907}=10.66\ {\rm nm}^{-1},\\
\frac{\partial x}{\partial c}&=-\frac1{c_0F'}=11.95\ {\rm nm}^{-1}.
\end{align}
Write these as $x_{,a}$ and $x_{,c}$. Then
\begin{equation}
\sigma_x^2=x_{,a}^2\sigma_a^2+x_{,c}^2\sigma_c^2+2x_{,a}x_{,c}\,{\rm cov}(a,c),
\end{equation}
and $\sigma_x=0.0014$. To keep the numerical error below one hundredth of this, $2^{-(n+1)}<1.4\times10^{-5}$, sixteen halvings suffice.

For $R$, let $g=a_0-a_s=0.005265$ nm. At fixed $a$, $\partial R/\partial x=-(a-a_s)a_0'/g^2=-Ra_0'/g$. The chain rule gives
\begin{align}
\frac{\partial R}{\partial a}&=\frac1g-\frac{Ra_0'}{g}x_{,a}=161.5\ {\rm nm}^{-1},\\
\frac{\partial R}{\partial c}&=-\frac{Ra_0'}{g}x_{,c}=-31.9\ {\rm nm}^{-1}.
\end{align}
Inserting these in the same quadratic form gives $\sigma_R=0.018$. Both derivatives contain $1/g$. For a GaN template $g=a_0'x$, so at fixed $R$ and angular error $\sigma_R$ grows roughly as $1/x$ for dilute films, while $\sigma_x$ stays finite. At $x=0$ free and matched lattices coincide, and $R$ has no meaning.

With 20000 sets of noisy angles, the sampled standard deviations were 0.00138 for $x$ and 0.0180 for $R$, equal to the linear predictions at the digits shown. The sampled means were 0.15000 and 0.3998. These spreads belong to the recipe (\ref{eq:ac}), which leaves the normal component $Q_a\cos\psi=5(2\pi/c)$ unused. A least-squares fit of $x$, $R$ and the tilt to all four angles has, to linear order, $\sigma_x=0.0007$ and $\sigma_R=0.012$. Errors shared by the two peaks are not covered: a common offset of $+0.005^\circ$ in both values of $2\theta$ shifts $x$ by $-0.0005$.

\section{Errors that averaging does not remove}

The following shifts are the value returned by the standard calculation minus the value with the named effect included. The assumed sizes are rough.
\begin{center}
\begin{tabular}{lc}
effect & shift of $x$\\
true $D$ larger by 10\% & $+0.0032$\\
InN $a$ and $c$ larger by 0.0005 nm & $+0.0017$\\
$c_0$ lowered by $0.001\,x(1-x)$ nm & $-0.0015$\\
quadratic (Green) strain & $-0.0003$\\
$R=0.40$ along $x$, 0.30 along $y$ & $+0.0028$\\
tilt of $0.02^\circ$ ignored & $-0.0031$\\
refraction & $-0.0003$\\
film 20 K above reference, expansion $5\times10^{-6}$ K$^{-1}$ along both axes & $+0.0010$\\
unscreened piezoelectric field & $-0.0029$
\end{tabular}
\end{center}

Adding the first three in quadrature, as if independent, gives 0.004, about three times $\sigma_x$. The GaN lattice inputs are not in the table, but they enter with weight $1-x=0.85$: GaN $a$ and $c$ larger by 0.0001 nm, one unit of their last digit, give a shift of $+0.0019$ and raise the sum to 0.0044. The first entry grows with the strain and is $+0.0054$ for a matched film of the same composition. Under these assumptions the material inputs limit the composition more than the angles do. A larger $D$ attributes more of the normal expansion to strain and less to indium, hence the positive first entry. The Green-strain entry only changes the definition of strain at fixed $C_{ij}$; logarithmic strain gives $+0.0003$ instead. It is not the error of linear elasticity, whose size and sign also depend on third-order elastic constants, which are left out here.

Ignoring the tilt puts $\phi_a$ in place of $\psi$. The change of $3.49\times10^{-4}$ rad lowers $a$ by the fraction $2.63\times3.49\times10^{-4}=9.2\times10^{-4}$, or $2.9\times10^{-4}$ nm. Multiplication by $x_{,a}$ recovers $-0.0031$; $R$ falls by 0.049, more than twice $\sigma_R$. A tilt in the opposite sense reverses the signs of both shifts.

The piezoelectric entry needs a separate judgement. With no free charge and spontaneous polarization left out, the normal displacement and stress both vanish:
\begin{align}
2e_{31}e+e_{33}e_{zz}+\varepsilon E&=0,\\
2C_{13}e+C_{33}e_{zz}-e_{33}E&=0 .
\end{align}
Eliminating $E$ replaces $D$ by
\begin{equation}
D_{\rm open}=\frac{2(C_{13}+e_{31}e_{33}/\varepsilon)}{C_{33}+e_{33}^2/\varepsilon}.
\end{equation}
For rough values $e_{31}=-0.5$ and $e_{33}=1.0$ C/m$^2$ and relative permittivity 10, this is 0.504 and the field is 1.66 MV/cm. Across 100 nm it would drop 16.6 V, whereas the gap is roughly 3 eV. Charge would transfer between the faces well before that, so a uniform field of this size cannot persist in equilibrium. If the drop is limited to about 3 V, the shift, which is linear in a small field, shrinks to about $-0.0005$. Across 3 nm the same field drops only 0.5 V, or about 0.8 V for the larger strain of a matched layer with $R=0$, and this argument for neglecting it fails.

\section{Comparison with real layers}

A 100 nm layer with $x$ near 0.15 is in the regime where InGaN on GaN can be partly relaxed; quantum wells a few nanometres thick are usually close to $R=0$. The angular error of $0.005^\circ$ presumes a well-defined peak. Thickness $t$ alone broadens the peak by about $2\pi/t=0.063$ nm$^{-1}$ along $Q_z$, or roughly $0.1^\circ$ in $2\theta$ for 0004, so the centre must be found to a twentieth of the width. Real layers may also vary in composition with depth. The peak maximum then yields an effective composition, which need not equal the mean over depth. A GaN template on sapphire may be compressed in the plane by, say, 0.1\%. Using the unstrained $a_s$ for such a template leaves $x$ unchanged, provided the angles are absolute, but makes $R$ too small by 0.034. Measuring $a_s$ on the same map removes this error. For the film treated here, if the other effects in the table are absent or corrected, a fair statement is $x=0.150\pm0.004$ from the assumed material errors and $\pm0.001$ from the angles.

\section*{Computed results}
\begin{verbatim}
GaN input: a=0.3189 c=0.5185 nm, C13=105 C33=400 GPa
GaN input: C11=390 C12=145 C44=105 GPa
InN input: a=0.3540 c=0.5700 nm, C13=90 C33=225 GPa
InN input: C11=225 C12=115 C44=50 GPa
wavelength 0.15406 nm; film thickness 100 nm
true x 0.15, true R 0.40, tilt 0.02 deg
slope bound: falling term 0.0822, rising term 0.0538
largest slope F' in domain scan -0.1446
noise-free cases 57: worst x error 4.5e-13, R 1.8e-12
0004: omega 35.6401, 2theta 71.2402 deg
10-15: omega 72.0226, 2theta 102.3306 deg
angle psi between peaks 20.8373 deg
|Q| 0004 47.5059, 10-15 63.5381 1/nm
film a 0.321006 nm, c 0.529045 nm
x from a alone 0.0600, from c alone 0.2047
F(0) 0.023804, F(1) -0.146414
after 0 halvings: midpoint 0.500000, F -0.056582
after 1 halvings: midpoint 0.250000, F -0.015954
after 2 halvings: midpoint 0.125000, F +0.003975
after 3 halvings: midpoint 0.187500, F -0.005971
after 4 halvings: midpoint 0.156250, F -0.000994
after 5 halvings: midpoint 0.140625, F +0.001491
recovered x 0.150000, R 0.400000
x shift from 20 to 40 halvings 9.5e-08
free alloy a0 0.324165 nm, c0 0.526225 nm
C13 102.75 GPa, C33 373.75 GPa, D 0.54983
strain in plane -0.9745 %, normal 0.5358 %
F' at root -0.15907; dx/da 10.663, dx/dc 11.946 1/nm
dR/da 161.50, dR/dc -31.86 1/nm
angle noise 0.005 deg; noisy samples 20000
sigma a 1.13e-04 nm, sigma c 3.22e-05 nm, correlation 0.325
sigma x: formula 0.00138, sampled 0.00138
sigma R: formula 0.0180, sampled 0.0180
sampled mean x 0.15000, mean R 0.3998
x error, elastic ratio D truly 10% larger: +0.00324
x error, InN a and c truly 0.0005 nm larger: +0.00167
x error, c0 bowed by -0.001 x(1-x) nm: -0.00154
x error, quadratic (Green) strain: -0.00025
x error, relaxation 0.40 along x, 0.30 along y: +0.00281
x error, layer tilt 0.02 deg ignored: -0.00313
x error, refraction: -0.00034
x error, film 20 K too warm: +0.00097
x error, unscreened piezoelectric field: -0.00288
R error, tilt ignored: -0.0485
R error, template truly strained by -0.1%: -0.0343
refraction decrement 1.84e-05
piezo inputs e31 -0.5, e33 1.0 C/m2, relative permittivity 10
open-circuit D 0.5044, field 1.66 MV/cm
voltage across film 16.6 V; rough gap 3 eV
\end{verbatim}
